# Large-order growth and Borel ambiguity of the H₂⁺ 1/R series: a program that tests the result

```python
"""
Hydrogen molecular ion, fixed protons at distance R, atomic units.
Result under test: the electronic energy series sum a_k R^-k obeys
    a_k -> -(k+1)! / (e^2 2^k),
and its lateral Borel sums have imaginary part -/+ pi (DeltaE/2)^2,
where DeltaE = E_u - E_g -> (4/e) R exp(-R) is the exchange splitting.
A much smaller part of a_k, from negative R, alternates in sign:
    -(-1)^k e^2 (k-5)! / 2^(k-4) at leading order.
Symbols: p^2 = -E R^2/2; A = separation constant;
eta in [-1,1] and xi >= 1 are the spheroidal coordinates; x = 1 - eta.
The one-well level has an angular factor regular at eta = 1 and decaying
along a complex ray in x that passes the second centre x = 2 from above.
"""
from fractions import Fraction
from math import comb, factorial
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
KMAX = 80


def energy_coefficients(kmax):
    """Exact a_0..a_kmax from Laguerre recurrences, expanded in s = 1/(4p)."""
    zero = Fraction(0)

    def unit_row():
        return [Fraction(1)] + [zero] * (kmax + 2)

    # Angular factor: A = p^2 - 2p - b(s)
    f, b = [unit_row()], [Fraction(-1)]
    for j in range(1, kmax):
        row, last = [zero] * (kmax + 3), f[j - 1]
        for n in range(1, j + 1):
            conv = sum((b[i] * f[j - 1 - i][n] for i in range(j - n)), zero)
            row[n] = ((2*n*n + 2*n + 1) * last[n] + conv
                      - n*n * last[n - 1] - (n + 1)**2 * last[n + 1]) / n
        f.append(row)
        b.append(row[1])
    # Radial factor: R = 2p + t(s)/4
    g, t = [unit_row()], [2 * (b[0] - 1)]
    tg = [[t[0]] + [zero] * (kmax + 2)]
    for j in range(1, kmax):
        row, last = [zero] * (kmax + 3), g[j - 1]
        older = tg[j - 2] if j >= 2 else [zero] * (kmax + 3)
        for n in range(1, j + 1):
            conv = sum((b[i] * g[j - 1 - i][n] for i in range(j - n)), zero)
            row[n] = (((1 - n)*(2*n + 1) + n) * last[n]
                      + (2*n + 1) * older[n] + tg[j - 1][n] / 2 - conv
                      - n*(2 - n) * last[n - 1] - n * older[n - 1]
                      - (n + 1)*(1 - n) * last[n + 1]
                      - (n + 1) * older[n + 1]) / n
        g.append(row)
        t.append(2 * (b[j] - t[j - 1] + row[1] + tg[j - 1][1]))
        product = [zero] * (kmax + 3)
        product[0] = t[j]
        for n in range(1, j + 1):
            product[n] = sum((t[i] * g[j - i][n]
                              for i in range(j - n + 1)), zero)
        tg.append(product)
    # Series reversion from s to 1/R
    h = [zero] + [value / 2 for value in t]
    a = []
    for k in range(kmax + 1):
        if k == 2:
            a.append((h[2] - h[1]**2 / 2) / 4)
            continue
        power, c = k - 2, [Fraction(1)]
        for n in range(1, k + 1):
            c.append(sum(((power*i - (n - i)) * h[i] * c[n - i]
                          for i in range(1, n + 1)), zero) / n)
        a.append(c[k] / (2**k * (k - 2)))
    return a


def laguerre_blocks(alpha, sign, size):
    """Matrices of d(2x+sign x^2)d, (1+sign x), (1+sign x)^2."""
    n = np.arange(size + 2)
    up, down = np.diag(n[1:], 1), np.diag(n[1:], -1)
    z = np.diag(2*n + 1) - up - down
    zd = 0.5 * (down - up - np.eye(size + 2))
    kinetic = -(4*alpha*(np.diag(n + 0.5) - z/4) + sign * zd.T @ zd)
    u = np.eye(size + 2) + sign * z / (2*alpha)
    return [m[:size, :size] for m in (kinetic, u, u @ u)]


def level(matrix, guess):
    """Eigenvalue nearest guess, refined by the stationary quotient."""
    values, vectors = np.linalg.eig(matrix)
    v = vectors[:, np.argmin(abs(values - guess))]
    return (v @ matrix @ v) / (v @ v)


def legendre_blocks(parity, size=64):
    n = np.arange(size + 2)
    off = (n[:-1] + 1) / np.sqrt((2*n[:-1] + 1) * (2*n[:-1] + 3))
    eta = np.diag(off, 1) + np.diag(off, -1)
    pick = np.arange(parity, size, 2)
    return np.diag(-1.0*pick*(pick + 1)), (eta @ eta)[np.ix_(pick, pick)]


LEGENDRE = [legendre_blocks(0), legendre_blocks(1)]


def angular_true(p2, parity):
    kinetic, eta2 = LEGENDRE[parity]
    return level(kinetic + p2*eta2, p2 - 2*np.sqrt(p2) + 1)


def rotated_blocks(p_scale):
    return laguerre_blocks(p_scale * np.exp(-0.87j), -1, 60)


def angular_one_well(p2, blocks):
    return level(blocks[0] + p2*blocks[2], p2 - 2*np.sqrt(p2) + 1)


def solve_energy(R, angular, start):
    """Secant solution of equal separation constants."""
    kin, u1, u2 = laguerre_blocks(R/2 + 0.5, 1, 32)

    def mismatch(E):
        p2 = -E * R*R / 2
        guess = -(p2 + 2*np.sqrt(p2) - 2*R - 1)
        return angular(p2) + level(kin + 2*R*u1 - p2*u2, guess)

    e0, e1 = start, start + 1e-3
    f0 = mismatch(e0)
    for _ in range(30):
        f1 = mismatch(e1)
        if f1 == f0:
            break
        step = -f1 * (e1 - e0) / (f1 - f0)
        e0, f0, e1 = e1, f1, e1 + step
        if abs(step) < 1e-12:
            return e1
    assert abs(f1) < 1e-10, "energy search did not converge"
    return e1


def true_levels(R):
    return [solve_energy(R, lambda p2, q=q: angular_true(p2, q),
                         -0.5 - 1/R).real for q in (0, 1)]


def one_well_level(R):
    blocks = rotated_blocks(R/2 + 0.5)
    return solve_energy(R, lambda p2: angular_one_well(p2, blocks),
                        complex(-0.5 - 1/R))


def extrapolate(sequence, first):
    """Cubic Richardson extrapolation to infinite k from four terms."""
    return sum((-1)**(3 - i) * (first + i)**3 * sequence[first + i]
               / (factorial(i) * factorial(3 - i)) for i in range(4))


# --- exact coefficients and their growth ---
a = energy_coefficients(KMAX)
assert a[0] == Fraction(-1, 2) and a[1] == -1
assert a[2] == a[3] == a[5] == 0 and a[4] < 0
assert all(a[k] < 0 for k in range(6, KMAX + 1))
print("Exact coefficients a_k (hartree bohr^k)")
for k in range(11):
    print(f"  a_{k} = {a[k]}")
growth = {k: float(-a[k] * 2**k / factorial(k + 1)) * np.exp(2)
          for k in range(6, KMAX + 1)}
print("Ratio a_k / [-(k+1)!/(e^2 2^k)] (no unit)")
for k in (10, 20, 40, 80):
    print(f"  k = {k}: {growth[k]:.6f}")
# Averaging neighbours suppresses the alternating part, which the
# extrapolation would otherwise magnify; the limit is unaffected.
averaged = {k: (growth[k - 1] + 2*growth[k] + growth[k + 1]) / 4
            for k in range(7, KMAX)}
raw_limit = extrapolate(growth, KMAX - 3)
limit = extrapolate(averaged, KMAX - 4)
print(f"  extrapolated, alternating part left in: {raw_limit:.6f}")
print(f"  extrapolated, alternating part averaged out: {limit:.6f}")
assert abs(limit - 1) < 2e-3

# --- alternating part, isolated by a twelfth difference ---
first = KMAX - 12
alternating = sum(
    (-1)**(first + i) * comb(12, i) * growth[first + i]
    * (factorial(first + i + 1) // factorial(first + i - 5))
    for i in range(13)) / 2**12 / (16 * np.exp(4))
print(f"  alternating part / leading formula, k near {first + 6}: "
      f"{alternating:.4f}")
# Corrections of order log(k)/k are large here: sign and rough size only.
assert 0.3 < alternating < 2

# --- angular equation alone, p fixed ---
print("Angular equation: p, half splitting of A, its ratio to 16p^2e^-2p")
split_ratio = {}
for p in (7.0, 14.0):
    half = (angular_true(p*p, 0) - angular_true(p*p, 1)).real / 2
    split_ratio[p] = half / (16*p*p*np.exp(-2*p))
    print(f"  {p:.0f}  {half:.5e}  {split_ratio[p]:.5f}")
split_limit = 2*split_ratio[14.0] - split_ratio[7.0]
print(f"  ratio extrapolated linearly in 1/p: {split_limit:.4f}")
assert abs(split_limit - 1) < 0.05  # remaining error is of order 1/p^2
print("Angular: p, Im A, ratio to (pi/4p)(half splitting)^2")
flux_error = []
for p in (4.0, 6.0, 8.0):
    half = (angular_true(p*p, 0) - angular_true(p*p, 1)).real / 2
    imag = angular_one_well(p*p, rotated_blocks(p)).imag
    ratio = imag / (np.pi * half**2 / (4*p))
    flux_error.append(abs(ratio - 1))
    print(f"  {p:.0f}  {imag:.5e}  {ratio:.5f}")
    assert abs(ratio - 1) < 1/p
assert flux_error[2] < flux_error[0]

# --- full energies ---
print("R (bohr), DeltaE (hartree), DeltaE/[(4/e)R e^-R],")
print("  Im E (hartree), Im E/[-pi (DeltaE/2)^2]")
results, relation_error = {}, []
for R in (8.0, 10.0, 12.0, 14.0):
    eg, eu = true_levels(R)
    ew = one_well_level(R)
    delta = eu - eg
    lead = 4*R*np.exp(-R - 1)
    ratio = ew.imag / (-np.pi * (delta/2)**2)
    results[R] = (eg, eu, ew, delta, lead)
    relation_error.append(abs(ratio - 1))
    print(f"  {R:.0f}  {delta:.6e}  {delta/lead:.5f}"
          f"  {ew.imag:.5e}  {ratio:.5f}")
    assert abs(delta/lead - 1) < 1/R
    assert abs(ratio - 1) < 5/R**2
assert relation_error[-1] < relation_error[0]

# --- Borel-Pade sum of the exact coefficients above the positive axis ---
mp.mp.dps = 100
borel = [mp.mpf(a[k].numerator) / a[k].denominator
         * mp.mpf(2)**(k - 1) / mp.factorial(k - 1)
         for k in range(1, KMAX + 1)]
top, bottom = mp.pade(borel, KMAX//2 - 1, KMAX//2)
R = 10.0
theta = 0.6
nodes, weights = np.polynomial.legendre.leggauss(100)
length = 40 / (R*np.cos(theta))
borel_sum = complex(-0.5)
for node, weight in zip(nodes, weights):
    tau = 0.5*length*(node + 1) * np.exp(1j*theta)
    scaled = mp.mpc(tau) / 2
    value = complex(mp.polyval(top[::-1], scaled)
                    / mp.polyval(bottom[::-1], scaled))
    borel_sum += (0.5*length*weight * np.exp(1j*theta)
                  * np.exp(-R*tau) * value)
eg, eu, ew, delta, lead = results[R]
print("Worked example, R = 10 bohr (hartree)")
print(f"  E_g = {eg:.10f}")
print(f"  E_u = {eu:.10f}")
print(f"  leading formula for DeltaE = {lead:.6e}")
print(f"  one-well level: Re = {ew.real:.10f}, Im = {ew.imag:.5e}")
print(f"  Borel sum: Re = {borel_sum.real:.10f}, Im = {borel_sum.imag:.5e}")
print(f"  pi (DeltaE/2)^2 = {np.pi*(delta/2)**2:.5e}")
print(f"  DeltaE = {delta*HARTREE_EV:.5e} eV")
print(f"  |Im E| = {abs(ew.imag)*HARTREE_EV:.5e} eV")
assert abs(borel_sum - ew) < 1e-2 * abs(ew.imag)

# --- dispersion integral with the computed splitting ---
k = 24
nodes, weights = np.polynomial.legendre.leggauss(28)
integral = 0.0
for node, weight in zip(nodes, weights):
    distance = 15 + 11*node
    eg, eu = true_levels(distance)
    integral += 11*weight * ((eu - eg)/2)**2 * distance**(k - 1)
print(f"Dispersion test at k = {k} (hartree bohr^k)")
print(f"  exact a_k = {float(a[k]):.6e}")
print(f"  from squared splitting = {-integral:.6e}")
print(f"  ratio exact/integral = {float(a[k])/(-integral):.5f}")
assert abs(float(a[k])/(-integral) - 1) < 0.03

print("ALL CHECKS PASSED")
```

Running it gives:

```
Exact coefficients a_k (hartree bohr^k)
  a_0 = -1/2
  a_1 = -1
  a_2 = 0
  a_3 = 0
  a_4 = -9/4
  a_5 = 0
  a_6 = -15/2
  a_7 = -213/4
  a_8 = -7755/64
  a_9 = -1773/2
  a_10 = -84759/16
Ratio a_k / [-(k+1)!/(e^2 2^k)] (no unit)
  k = 10: 1.004151
  k = 20: 1.041814
  k = 40: 1.036714
  k = 80: 1.021783
  extrapolated, alternating part left in: 1.002060
  extrapolated, alternating part averaged out: 1.000013
  alternating part / leading formula, k near 74: 0.7483
Angular equation: p, half splitting of A, its ratio to 16p^2e^-2p
  7  5.55470e-04  0.85205
  14  2.01109e-09  0.92747
  ratio extrapolated linearly in 1/p: 1.0029
Angular: p, Im A, ratio to (pi/4p)(half splitting)^2
  4  9.02305e-04  1.17487
  6  1.23234e-06  1.10177
  8  1.06093e-09  1.07203
R (bohr), DeltaE (hartree), DeltaE/[(4/e)R e^-R],
  Im E (hartree), Im E/[-pi (DeltaE/2)^2]
  8  3.964373e-03  1.00386  -1.26525e-05  1.02503
  10  6.776603e-04  1.01436  -3.66352e-07  1.01575
  12  1.104123e-04  1.01766  -9.67669e-09  1.01065
  14  1.744595e-05  1.01841  -2.40889e-10  1.00771
Worked example, R = 10 bohr (hartree)
  E_g = -0.6005787289
  E_u = -0.5999010686
  leading formula for DeltaE = 6.680680e-04
  one-well level: Re = -0.6002414751, Im = -3.66352e-07
  Borel sum: Re = -0.6002414751, Im = -3.66352e-07
  pi (DeltaE/2)^2 = 3.60673e-07
  DeltaE = 1.84401e-02 eV
  |Im E| = 9.96896e-06 eV
Dispersion test at k = 24 (hartree bohr^k)
  exact a_k = -1.306760e+17
  from squared splitting = -1.293481e+17
  ratio exact/integral = 1.01027
ALL CHECKS PASSED
```
